# How the Jastrow cutoff power controls the local energy: verification in Python

```python
"""Cutoff order C of a polynomial Jastrow term s^C g for s < 0, zero for s > 0.

s = (distance - L), g = smooth prefactor, kappa = sum_i |grad_i s|^2
(2 for electron-electron, 1 for electron-nucleus distances).
Results under test, with jump = outside minus inside:
  C=1: sum_i grad_i s . grad_i ln Psi jumps by -kappa*g, so H Psi contains
       (hbar^2/2m)*kappa*g*delta(s)*Psi, absent from pointwise local energies;
  C=2: local energy jumps by kappa*hbar^2*g/m;
  C=3: local energy is continuous, its s-slope jumps by 3*kappa*hbar^2*g/m.
Worked example: two opposite-spin electrons in a harmonic trap.
Example lengths are in bohr and energies in hartree (hbar = m = e = 1).
"""
import numpy as np
from mpmath import mp, mpf
from numpy.polynomial import Legendre
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---- Three electrons and a nucleus: finite differences across each shell ----
mp.dps = 50
HBAR, MASS = mpf("1.3"), mpf("0.7")
CUT = {"ee": mpf("2.1"), "en": mpf("1.7"), "een": mpf("1.3")}


def length(v):
    return mp.sqrt(sum(c * c for c in v))


def factor(distance, cutoff, order):
    return (distance - cutoff) ** order if distance < cutoff else mpf(0)


def poly_ee(r):
    return 0.7 - 0.2 * r + 0.05 * r * r


def poly_en(r):
    return 0.4 + 0.3 * r


def poly_een(ri, rj, rij):
    return 0.4 + 0.1 * (ri + rj) + 0.2 * rij


def many_psi(x, order):
    pos = [x[0:3], x[3:6], x[6:9]]
    dist = [length(v) for v in pos]
    jas = sum(factor(d, CUT["en"], order) * poly_en(d) for d in dist)
    for i in range(3):
        for j in range(i):
            rij = length([a - b for a, b in zip(pos[i], pos[j])])
            jas += factor(rij, CUT["ee"], order) * poly_ee(rij)
            jas += (factor(dist[i], CUT["een"], order)
                    * factor(dist[j], CUT["een"], order)
                    * poly_een(dist[i], dist[j], rij))
    phi = x[0] * x[4] - x[3] * x[1] + 0.2
    return phi * mp.exp(jas - 0.3 * sum(d * d for d in dist))


def many_kinetic(x, order):
    h = mpf("1e-12")
    centre = many_psi(x, order)
    total = mpf(0)
    for k in range(9):
        up, down = list(x), list(x)
        up[k] += h
        down[k] -= h
        total += many_psi(up, order) + many_psi(down, order) - 2 * centre
    return -HBAR**2 / (2 * MASS) * total / h**2 / centre


def one_side(x0, normal, order, sign):
    step = sign * mpf("1e-8")
    near = [a + step * b for a, b in zip(x0, normal)]
    far = [a + 2 * step * b for a, b in zip(x0, normal)]
    log_slope = mp.log(many_psi(far, order) / many_psi(near, order)) / step
    t_near, t_far = many_kinetic(near, order), many_kinetic(far, order)
    return log_slope, t_near, (t_far - t_near) / step


r2 = [mpf("0.3"), mpf("-0.4"), mpf("0.5")]
r3 = [mpf("-0.5"), mpf("0.6"), mpf("0.2")]
unit = [mpf(2) / 3, mpf(1) / 3, mpf(2) / 3]
shell_error = 0.0
for kind in ("ee", "en", "een"):
    origin = r2 if kind == "ee" else [mpf(0)] * 3
    r1 = [a + CUT[kind] * b for a, b in zip(origin, unit)]
    second = [-c for c in unit] if kind == "ee" else [mpf(0)] * 3
    normal = unit + second + [mpf(0)] * 3
    kappa = sum(c * c for c in normal)
    for order in (1, 2, 3):
        if kind == "ee":
            g = poly_ee(CUT["ee"])
        elif kind == "en":
            g = poly_en(CUT["en"])
        else:
            g = sum(factor(length(v), CUT["een"], order)
                    * poly_een(CUT["een"], length(v),
                               length([a - b for a, b in zip(r1, v)]))
                    for v in (r2, r3))
        outside = one_side(r1 + r2 + r3, normal, order, 1)
        inside = one_side(r1 + r2 + r3, normal, order, -1)
        jumps = [a - b for a, b in zip(outside, inside)]
        if order == 1:
            measured, expected = jumps[0], -kappa * g
        elif order == 2:
            assert abs(jumps[0]) < 1e-5
            measured, expected = jumps[1], kappa * HBAR**2 * g / MASS
        else:
            assert abs(jumps[0]) < 1e-5 and abs(jumps[1]) < 1e-5
            measured = jumps[2] / kappa
            expected = 3 * kappa * HBAR**2 * g / MASS
        error = float(abs(measured / expected - 1))
        assert error < 1e-5, (kind, order, error)
        shell_error = max(shell_error, error)

# ---- Two electrons in a trap: quadrature refined towards the shell ----
OMEGA, L, CUSP, EXACT = 0.5, 4.0, 0.5, 2.0
powers = 0.5 ** np.arange(0, 23)
edges = np.concatenate((L - L * powers, [L], (L + 10 * powers)[::-1]))
gx, gw = np.polynomial.legendre.leggauss(24)
half = np.diff(edges) / 2
mid = (edges[1:] + edges[:-1]) / 2
R = (mid[:, None] + half[:, None] * gx).ravel()
W = (half[:, None] * gw).ravel()


def coefficients(order, u_zero):
    a0 = u_zero / (-L) ** order
    return a0, CUSP / (-L) ** order + order * a0 / L


def jastrow(r, order, a0, a1):
    """Return u and its first two pointwise radial derivatives."""
    s, inside, p = np.minimum(r - L, 0.0), r < L, a0 + a1 * r
    first = order * s ** (order - 1) * p + s**order * a1
    second = (order * (order - 1) * s ** max(order - 2, 0) * p
              + 2 * order * s ** (order - 1) * a1)
    return s**order * p * inside, first * inside, second * inside


def local_energy(r, u1, u2):
    return (3 * OMEGA + 1 / r - u2 - 2 * u1 / r - u1**2 + OMEGA * r * u1)


def energies(u, u1, u2):
    """Quadratic-form energy, pointwise mean, spread, density at L, weights."""
    raw = W * R**2 * np.exp(-OMEGA * R**2 / 2 + 2 * u)
    norm = raw.sum()
    prob = raw / norm
    form = (u1 - OMEGA * R / 2) ** 2 + OMEGA**2 * R**2 / 4 + 1 / R
    e_true = 1.5 * OMEGA + prob @ form
    el = local_energy(R, u1, u2)
    e_point = prob @ el
    spread = np.sqrt(prob @ (el - e_point) ** 2)
    density = L**2 * np.exp(-OMEGA * L**2 / 2) / norm
    return e_true, e_point, spread, density, prob


# The exact correlated factor 1 + r/2 must give a constant local energy.
assert np.allclose(local_energy(R, 1 / (2 + R), -1 / (2 + R) ** 2),
                   EXACT, atol=1e-7)  # 1/r cancellation near the origin

results = {}
for order in (1, 2, 3):
    best = minimize_scalar(
        lambda z: energies(*jastrow(R, order, *coefficients(order, z)))[0],
        bounds=(-4, 0), method="bounded", options={"xatol": 1e-9})
    a0, a1 = coefficients(order, best.x)
    e_true, e_point, spread, density, prob = energies(
        *jastrow(R, order, a0, a1))
    p_cut = a0 + a1 * L

    def el_at(r):
        return float(local_energy(r, *jastrow(r, order, a0, a1)[1:]))

    # Six-dimensional finite differences check the pair local energy.
    def pair_psi(x):
        r = np.linalg.norm(x[:3] - x[3:])
        return np.exp(-OMEGA * x @ x / 2 + jastrow(r, order, a0, a1)[0])

    x0 = np.array([0.7, -0.3, 0.4, -0.5, 0.6, -0.2])
    h = 1e-4
    lap = sum(pair_psi(x0 + h * e) + pair_psi(x0 - h * e)
              - 2 * pair_psi(x0) for e in np.eye(6)) / h**2
    r0 = np.linalg.norm(x0[:3] - x0[3:])
    direct = -lap / 2 / pair_psi(x0) + OMEGA**2 * x0 @ x0 / 2 + 1 / r0
    assert abs(direct - el_at(r0)) < 1e-5

    left, right = el_at(L - 1e-9), el_at(L + 1e-9)
    d = 1e-5
    slope_left = (el_at(L - d) - el_at(L - 2 * d)) / d
    slope_right = (el_at(L + 2 * d) - el_at(L + d)) / d
    assert e_true > EXACT
    if order == 1:
        assert abs(e_true - e_point - p_cut * density) < 1e-8
        assert e_point < EXACT
    else:
        assert abs(e_true - e_point) < 1e-8
    if order == 2:
        assert abs(right - left - 2 * p_cut) < 1e-6
        assert abs(right - left) > 0.01
    if order == 3:
        assert abs(right - left) < 1e-6
        assert abs(slope_right - slope_left - 6 * p_cut) < 1e-3
        assert abs(slope_right - slope_left) > 0.01
    results[order] = dict(a0=a0, a1=a1, p=p_cut, true=e_true, point=e_point,
                          spread=spread, density=density, prob=prob,
                          left=left, right=right,
                          sl=slope_left, sr=slope_right)

one = results[1]

# A zero of the polynomial at L raises the effective order and removes delta.
raised = energies(*jastrow(R, 1, *coefficients(1, -L * CUSP / 2)))
assert abs(raised[0] - raised[1]) < 1e-8


# Rounding the kink makes the hidden energy visible to pointwise evaluation.
def rounded_energy(width):
    z = (L - R) / width
    t = -width * np.logaddexp(0, z)
    t1 = np.exp(-np.logaddexp(0, -z))
    t2 = -t1 * np.exp(-np.logaddexp(0, z)) / width
    p = one["a0"] + one["a1"] * R
    return energies(t * p, t1 * p + t * one["a1"],
                    t2 * p + 2 * t1 * one["a1"])[1]


rounded = rounded_energy(0.001)
assert abs(rounded - one["true"]) < 1e-4  # remaining width is 0.001 bohr

# Independent samples of |Psi|^2 by rejection from the Gaussian part.
assert np.all(jastrow(R, 1, one["a0"], one["a1"])[0] <= 0)
rng = np.random.default_rng(12345)
TRIALS = 1000000
pairs = rng.normal(scale=np.sqrt(0.5 / OMEGA), size=(TRIALS, 6))
r_mc = np.linalg.norm(pairs[:, :3] - pairs[:, 3:], axis=1)
u_mc = jastrow(r_mc, 1, one["a0"], one["a1"])[0]
r_mc = r_mc[rng.random(TRIALS) < np.exp(2 * u_mc)]
el_mc = local_energy(r_mc, *jastrow(r_mc, 1, one["a0"], one["a1"])[1:])
mc_mean = el_mc.mean()
mc_error = el_mc.std(ddof=1) / np.sqrt(len(el_mc))
assert abs(mc_mean - one["point"]) < 4.5 * mc_error
assert one["true"] - mc_mean > 20 * mc_error


# With the Gaussian part fixed, a steeper kink lowers E_point without bound.
def steep(p_cut):
    a0 = (p_cut + CUSP) / 2
    return energies(*jastrow(R, 1, *coefficients(1, -L * a0)))[:2]


outside_norm = np.sum((W * R**2 * np.exp(-OMEGA * R**2 / 2))[R > L])
p_out = L**2 * np.exp(-OMEGA * L**2 / 2) / outside_norm
low, high = steep(400.0), steep(800.0)
true_slope = (high[0] - low[0]) / 400
point_slope = (high[1] - low[1]) / 400
assert abs(true_slope / (p_out / 2) - 1) < 1e-3
assert abs(point_slope / (-p_out / 2) - 1) < 1e-3


# Ground energy with an attractive shell -strength*delta(r-L), by shooting.
def shell_ground(strength):
    def mismatch(e_rel):
        def rhs(r, y):
            return [y[1], (OMEGA**2 * r * r / 4 + 1 / r - e_rel) * y[0]]
        start, end = 1e-6, 12.0
        opts = dict(method="DOP853", rtol=1e-10, atol=1e-13)
        a = solve_ivp(rhs, (start, L), [start + start**2 / 2, 1 + start],
                      **opts).y[:, -1]
        decay = np.sqrt(OMEGA**2 * end**2 / 4 + 1 / end - e_rel)
        b = solve_ivp(rhs, (end, L), [1.0, -decay], **opts).y[:, -1]
        return b[1] / b[0] - a[1] / a[0] + strength
    return 1.5 * OMEGA + brentq(mismatch, -3.0, 1.35, xtol=1e-10)


assert abs(shell_ground(0.0) - EXACT) < 1e-6
false_ground = shell_ground(one["p"])
assert false_ground < one["point"] < EXACT

# Lowest decay rate of the importance-sampled generator with pointwise E_L.
basis = [Legendre.basis(k, domain=[0, 8]) for k in range(8)]
t = np.maximum(L - R, 0)
B = np.column_stack([b(R) for b in basis] + [t**2, t**3])
D = np.column_stack([b.deriv()(R) for b in basis] + [-2 * t, -3 * t**2])
root = np.sqrt(one["prob"])[:, None]
Q, upper = np.linalg.qr(root * B)
G = (root * D) @ np.linalg.inv(upper)
el_grid = local_energy(R, *jastrow(R, 1, one["a0"], one["a1"])[1:])
generator = G.T @ G + Q.T @ (el_grid[:, None] * Q)
dmc_energy = np.linalg.eigvalsh((generator + generator.T) / 2)[0]
assert -1e-6 < dmc_energy - false_ground < 1e-4  # finite basis, from above

# ---- Numbers for the text ----
EV = physical_constants["Hartree energy in eV"][0]
print(f"largest relative error, shell formulas: {shell_error:.1e}")
print(f"trap quantum hbar*omega = {OMEGA:.3f} hartree")
print(f"cutoff L = {L:.3f} bohr")
print(f"cusp slope u'(0) = {CUSP:.3f} bohr^-1")
print(f"exact ground energy = {shell_ground(0.0):.6f} hartree")
for order, q in results.items():
    print(f"C={order}: alpha0 = {q['a0']:.6f} bohr^-{order}")
    print(f"C={order}: alpha1 = {q['a1']:.6f} bohr^-{order + 1}")
    print(f"C={order}: p(L) = {q['p']:.6f} bohr^-{order}")
    print(f"C={order}: E_true = {q['true']:.6f} hartree")
    print(f"C={order}: E_point = {q['point']:.6f} hartree")
    print(f"C={order}: spread of E_L = {q['spread']:.6f} hartree")
    print(f"C={order}: E_L just inside L = {q['left']:.6f} hartree")
    print(f"C={order}: E_L just outside L = {q['right']:.6f} hartree")
print(f"C=1: pair density P(L) = {one['density']:.6f} bohr^-1")
missing = one["p"] * one["density"]
print(f"C=1: missing energy = {missing:.6f} hartree")
print(f"C=1: missing energy = {missing * EV:.4f} eV")
print(f"C=1: accepted Monte Carlo samples = {len(r_mc)}")
print(f"C=1: Monte Carlo mean = {mc_mean:.6f} hartree")
print(f"C=1: its standard error = {mc_error:.6f} hartree")
print(f"C=1: E_point, kink rounded over 0.001 bohr = {rounded:.6f} hartree")
for p_cut in (1.0, 5.0, 20.0):
    e_t, e_p = steep(p_cut)
    print(f"C=1, p(L)={p_cut:.0f} bohr^-1: E_true = {e_t:.4f} hartree")
    print(f"C=1, p(L)={p_cut:.0f} bohr^-1: E_point = {e_p:.4f} hartree")
print(f"outside-only density P_out(L) = {p_out:.6f} bohr^-1")
print(f"steep-kink slope of E_true = {true_slope:.6f} hartree bohr")
print(f"steep-kink slope of E_point = {point_slope:.6f} hartree bohr")
print(f"C=1: ground energy of H' = {false_ground:.6f} hartree")
print(f"C=1: generator eigenvalue = {dmc_energy:.6f} hartree")
two, three = results[2], results[3]
print(f"C=2: jump of E_L = {two['right'] - two['left']:.6f} hartree")
print(f"C=2: jump of E_L = {(two['right'] - two['left']) * EV:.4f} eV")
print(f"C=3: E_L slope inside = {three['sl']:.5f} hartree/bohr")
print(f"C=3: E_L slope outside = {three['sr']:.5f} hartree/bohr")
print(f"C=3: slope jump = {three['sr'] - three['sl']:.5f} hartree/bohr")
print("success")
```

Running it gives:

```
largest relative error, shell formulas: 6.8e-06
trap quantum hbar*omega = 0.500 hartree
cutoff L = 4.000 bohr
cusp slope u'(0) = 0.500 bohr^-1
exact ground energy = 2.000000 hartree
C=1: alpha0 = 0.290380 bohr^-1
C=1: alpha1 = -0.052405 bohr^-2
C=1: p(L) = 0.080760 bohr^-1
C=1: E_true = 2.003538 hartree
C=1: E_point = 1.991437 hartree
C=1: spread of E_L = 0.098476 hartree
C=1: E_L just inside L = 1.969428 hartree
C=1: E_L just outside L = 1.750000 hartree
C=2: alpha0 = -0.066782 bohr^-2
C=2: alpha1 = -0.002141 bohr^-3
C=2: p(L) = -0.075347 bohr^-2
C=2: E_true = 2.005373 hartree
C=2: E_point = 2.005373 hartree
C=2: spread of E_L = 0.101777 hartree
C=2: E_L just inside L = 1.900694 hartree
C=2: E_L just outside L = 1.750000 hartree
C=3: alpha0 = 0.015789 bohr^-3
C=3: alpha1 = 0.004029 bohr^-4
C=3: p(L) = 0.031907 bohr^-3
C=3: E_true = 2.009798 hartree
C=3: E_point = 2.009798 hartree
C=3: spread of E_L = 0.136354 hartree
C=3: E_L just inside L = 1.750000 hartree
C=3: E_L just outside L = 1.750000 hartree
C=1: pair density P(L) = 0.149832 bohr^-1
C=1: missing energy = 0.012100 hartree
C=1: missing energy = 0.3293 eV
C=1: accepted Monte Carlo samples = 552001
C=1: Monte Carlo mean = 1.991240 hartree
C=1: its standard error = 0.000133 hartree
C=1: E_point, kink rounded over 0.001 bohr = 2.003537 hartree
C=1, p(L)=1 bohr^-1: E_true = 2.3422 hartree
C=1, p(L)=1 bohr^-1: E_point = 1.7479 hartree
C=1, p(L)=5 bohr^-1: E_true = 5.9388 hartree
C=1, p(L)=5 bohr^-1: E_point = -1.4460 hartree
C=1, p(L)=20 bohr^-1: E_true = 19.4385 hartree
C=1, p(L)=20 bohr^-1: E_point = -14.8832 hartree
outside-only density P_out(L) = 1.796672 bohr^-1
steep-kink slope of E_true = 0.898336 hartree bohr
steep-kink slope of E_point = -0.898335 hartree bohr
C=1: ground energy of H' = 1.986812 hartree
C=1: generator eigenvalue = 1.986813 hartree
C=2: jump of E_L = -0.150694 hartree
C=2: jump of E_L = -4.1006 eV
C=3: E_L slope inside = -0.25394 hartree/bohr
C=3: E_L slope outside = -0.06250 hartree/bohr
C=3: slope jump = 0.19144 hartree/bohr
success
```
